**Lorentzian surface relief above a buried edge dislocation**

The program tests the upward surface displacement $\zeta(x)=(b_x/\pi)h^2/(x^2+h^2)$, where $h$ is the depth and $b_x$ is the in-plane edge component, positive for an extra half-plane on the surface side. It asserts agreement with stress integrals from the line-force solution and with a separate elastic boundary problem solved for each wavenumber at three Poisson ratios. It also asserts the full width $2h$, the area $b_xh$, the largest slope, the profile of a vertical Burgers component and the peak-to-valley height of a periodic array. The line-force stress field is checked symbolically for equilibrium and compatibility at rational points, in an isotropic and an orthotropic case. For $b_x=-0.38$ nm and $h=100$ nm, the output shows a trough 0.121 nm deep and 200 nm wide. With rough silicon constants, cubic anisotropy deepens it by about 8% and widens it to 208 nm. A 60° dislocation with the same Burgers vector length has a surface step of 0.269 nm, larger than its Lorentzian part of 0.060 nm.

## Check in Python

```python
"""
Result under test: an edge dislocation at depth h below the free surface of an
isotropic half-space, with in-plane Burgers component b_x, raises the surface by
    height(x) = (b_x/pi) * h^2/(x^2 + h^2),
so the peak is b_x/pi and the full width at half height is 2h.

Symbols: z points into the solid, x lies along the surface, height = -u_z(z=0).
b_x > 0: extra half-plane between dislocation and surface (vertical cut opened).
nu: Poisson ratio; mu: shear modulus; q = wavenumber times h.
Independent road: layered elastic boundary problem solved for each wavenumber,
with the displacement jump placed on the horizontal plane z = h.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq


def lorentzian(x, b, h):
    return b / np.pi * h**2 / (x**2 + h**2)


# ---------- line force on the surface: symbolic check of the radial field ----------
def check_radial_field(s11, s33, s13, s55):
    """Equilibrium and compatibility of the stress below a normal line force."""
    x, z = sp.symbols("x z", positive=True)
    den = s11*x**4 + (2*s13 + s55)*x**2*z**2 + s33*z**4
    sxx, szz, sxz = x**2*z/den, z**3/den, x*z**2/den
    exx, ezz, gxz = s11*sxx + s13*szz, s13*sxx + s33*szz, s55*sxz
    residuals = [sp.diff(sxx, x) + sp.diff(sxz, z),
                 sp.diff(sxz, x) + sp.diff(szz, z),
                 sp.diff(exx, z, 2) + sp.diff(ezz, x, 2) - sp.diff(gxz, x, z)]
    for point in [(sp.Rational(2, 3), sp.Rational(5, 7)), (sp.Integer(3), sp.Rational(1, 2))]:
        for res in residuals:
            assert res.subs({x: point[0], z: point[1]}) == 0


R = sp.Rational
check_radial_field(R(1), R(1), R(-1, 3), R(8, 3))          # isotropic, nu = 1/4
check_radial_field(R(6), R(7), R(-2), R(12))               # orthotropic
force = quad(lambda x: 2/np.pi * 0.7**3/(x*x + 0.49)**2, -np.inf, np.inf)[0]
assert abs(force - 1) < 1e-8                               # carries the unit load


# ---------- reciprocity: integrate line-force stress along the vertical cut ----------
def height_reciprocity(x, b, h):
    stress_xx = lambda z: -2/np.pi * x*x*z/(x*x + z*z)**2
    return -b * quad(stress_xx, 0, h, epsabs=1e-13)[0]


for x in (-2.5, -0.3, 0.1, 0.8, 4.0):
    assert abs(height_reciprocity(x, 1.0, 1.3) - lorentzian(x, 1.0, 1.3)) < 1e-9


# ---------- independent boundary problem for each wavenumber ----------
def mode_pair(s, t, nu, mu):
    """Two plane-strain solutions ~exp(s*t); rows: u_x, u_z, s_xz/k, s_zz/k."""
    e, c = np.exp(s*t), 3 - 4*nu
    ux = np.array([-s, t])*e
    uz = np.array([1, c - s*t])*e
    dux = np.array([-1, 1 + s*t])*e
    duz = np.array([s, s*c - s - t])*e
    lam = 2*mu*nu/(1 - 2*nu)
    return np.array([ux, uz, mu*(dux - uz), lam*(ux + duz) + 2*mu*duz])


def surface_uz(q, jump_x, jump_z, nu, film_mu=1.0, tension=0.0):
    """Amplitude of u_z at the surface; substrate mu = 1, h = 1."""
    top = np.hstack([mode_pair(-1, 0.0, nu, film_mu), mode_pair(1, -q, nu, film_mu)])
    low = np.hstack([mode_pair(-1, q, nu, film_mu), mode_pair(1, 0.0, nu, film_mu)])
    sub = mode_pair(-1, 0.0, nu, 1.0)
    mat = np.zeros((6, 6))
    mat[0, :4] = top[2]
    mat[1, :4] = top[3] - tension*q*top[1]
    mat[2:, :4] = -low
    mat[2:, 4:] = sub
    coef = np.linalg.solve(mat, np.array([0, 0, jump_x, jump_z, 0, 0.0]))
    return top[1] @ coef[:4]


nodes, weights = np.polynomial.legendre.leggauss(160)
q_grid, q_weight = 20*(nodes + 1), 20*weights


def fourier_profile(nu, film_mu=1.0, tension=0.0):
    """Height per unit b_x as a function of x/h."""
    amp = np.array([-surface_uz(q, 1/(np.pi*q), 0, nu, film_mu, tension) for q in q_grid])
    return lambda x: float(np.sum(q_weight*amp*np.cos(q_grid*x)))


for nu_test in (0.1, 0.25, 0.4):                           # no dependence on nu
    prof = fourier_profile(nu_test)
    for x in (0.0, 0.4, 1.0, 2.0, 4.0):
        assert abs(prof(x) - lorentzian(x, 1, 1)) < 1e-8
    for q in (0.3, 1.0, 3.0):
        amp = -surface_uz(q, 1/(np.pi*q), 0, nu_test)
        assert abs(amp - np.exp(-q)/np.pi) < 1e-10

# layered solver: on a rigid base the ridge area is nu/(1-nu) * b * h
area_rigid = -np.pi*surface_uz(1e-2, 1/(np.pi*1e-2), 0, 0.25, film_mu=1e-7)
assert abs(area_rigid - 0.25/0.75) < 1e-3                  # finite wavenumber error

# vertical Burgers component: formula for the vertical cut against the solver
amp_z = np.array([surface_uz(q, 0, 1/(np.pi*q), 0.25) for q in q_grid])
for x in (0.2, 1.0, 3.0):
    solved = np.sum(q_weight*amp_z*np.sin(q_grid*x)) + 0.5
    formula = (np.arctan(1/x) - x/(x*x + 1))/np.pi
    assert abs(solved - formula) < 1e-7


# ---------- cubic anisotropy through the line-force field ----------
def anisotropic_profile(s11, s33, cross):
    """Height per unit b_x against x/h; cross = 2*s13 + s55."""
    radial = lambda a: s11*np.sin(a)**4 + cross*(np.sin(a)*np.cos(a))**2 + s33*np.cos(a)**4
    norm = 1/quad(lambda a: np.cos(a)**2/radial(a), -np.pi/2, np.pi/2)[0]
    kernel = lambda t: t/(s11 + cross*t*t + s33*t**4)
    return lambda x: norm*quad(kernel, 0, np.inf if x == 0 else 1/abs(x))[0]


iso = anisotropic_profile(1.0, 1.0, 2.0)
for x in (0, 0.5, 2.0):
    assert abs(iso(x) - lorentzian(x, 1, 1)) < 1e-7


def full_width(profile):
    return 2*brentq(lambda x: profile(x) - profile(0)/2, 0.2, 3.0)


# ---------- worked example: compressed Si-rich SiGe film on Si(001), rough values ----------
b_x, h, nu = -0.38, 100.0, 0.25          # nm, nm, 1
misfit, spacing = 0.008, 1000.0          # 1, nm
mu_GPa, surface_stress = 60.0, 1.0       # GPa, N/m
film_ratio = 0.95                        # film modulus / substrate modulus
c11, c12, c44 = 166.0, 64.0, 80.0        # GPa, silicon, rough

base = fourier_profile(nu)
width = full_width(base)*h
assert abs(width - 2*h) < 1e-5*h
xs = np.linspace(0, 2, 2001)
heights = np.array([base(x) for x in xs])
slopes = np.abs(np.gradient(heights, xs))
i_max = int(np.argmax(slopes))
slope_max = slopes[i_max]*abs(b_x)/h
assert abs(slope_max/(3*np.sqrt(3)*abs(b_x)/(8*np.pi*h)) - 1) < 1e-4
assert abs(xs[i_max] - 1/np.sqrt(3)) < 3e-3                # grid step 1e-3
area = quad(lambda x: lorentzian(x, b_x, h), -np.inf, np.inf)[0]
assert abs(area/(b_x*h) - 1) < 1e-7

print("INPUTS (rough values, pure edge line)")
print(f"in-plane Burgers component b_x = {b_x:.2f} nm")
print(f"depth h = {h:.0f} nm")
print(f"Poisson ratio = {nu:.2f}")
print(f"misfit strain (magnitude) = {100*misfit:.1f} %")
print(f"dislocation spacing = {spacing:.0f} nm")
print("PROFILE: x (nm), height from wavenumber solution (nm), Lorentzian (nm)")
for x in (0.0, 50.0, 100.0, 200.0, 400.0):
    print(f"{x:6.0f}  {b_x*base(x/h):9.5f}  {lorentzian(x, b_x, h):9.5f}")
print("MAIN RESULTS")
print(f"height at x = 0: {b_x*base(0):.4f} nm")
print(f"full width at half height: {width:.2f} nm")
print(f"area of the profile: {area:.2f} nm^2")
print(f"largest slope: {slope_max:.3e} at |x| = {xs[i_max]*h:.1f} nm")

# neglected effects
c11r = (c11 + c12 + 2*c44)/2             # along [1-10], line along [110]
comp = np.linalg.inv(np.array([[c11r, c12], [c12, c11]]))
aniso = anisotropic_profile(comp[0, 0], comp[1, 1], 2*comp[0, 1] + 1/c44)
soft = fourier_profile(nu, film_mu=film_ratio)
surf_T = surface_stress/(mu_GPa*h)       # N/m divided by GPa is nm
film_T = -2*(1 + nu)/(1 - nu)*misfit     # compressive film force / (mu h)
with_surface = fourier_profile(nu, tension=surf_T)
with_film = fourier_profile(nu, tension=film_T)
change = lambda p: 100*(p(0)/base(0) - 1)
assert abs(change(with_surface)/100 + (1 - nu)*surf_T) < 1e-6

n = np.arange(-200000, 200001)
peak_sum = np.sum(lorentzian(n*spacing, abs(b_x), h))
valley_sum = np.sum(lorentzian((n + 0.5)*spacing, abs(b_x), h))
contrast = 2*abs(b_x)*h/spacing/np.sinh(2*np.pi*h/spacing)
assert abs((peak_sum - valley_sum)/contrast - 1) < 1e-6

print("NEGLECTED EFFECTS")
print(f"silicon constants C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"anisotropy: depth {abs(b_x)*aniso(0):.4f} nm, change {change(aniso):+.1f} %")
print(f"anisotropy: full width {full_width(aniso)*h:.1f} nm")
print(f"film/substrate modulus ratio {film_ratio:.2f}: depth change {change(soft):+.2f} %")
print(f"film/substrate modulus ratio {film_ratio:.2f}: width {full_width(soft)*h:.1f} nm")
print(f"surface stress {surface_stress:.0f} N/m, mu {mu_GPa:.0f} GPa: "
      f"depth change {change(with_surface):+.4f} %")
print(f"film prestress / mu = {film_T:.4f}")
print(f"film prestress (lumped estimate): depth change {change(with_film):+.1f} %")
print(f"array peak-to-valley height = {contrast:.4f} nm")
print(f"array peak-to-valley / isolated depth = {contrast*np.pi/abs(b_x):.3f}")
print(f"60-degree line, same |b|: in-plane edge part {abs(b_x)/2:.3f} nm")
print(f"60-degree line: Lorentzian part of depth {abs(b_x)/2*base(0):.4f} nm")
print(f"60-degree line: vertical part = surface step {abs(b_x)/np.sqrt(2):.3f} nm")
print("no test failed")
```

Running it gives:

```
INPUTS (rough values, pure edge line)
in-plane Burgers component b_x = -0.38 nm
depth h = 100 nm
Poisson ratio = 0.25
misfit strain (magnitude) = 0.8 %
dislocation spacing = 1000 nm
PROFILE: x (nm), height from wavenumber solution (nm), Lorentzian (nm)
     0   -0.12096   -0.12096
    50   -0.09677   -0.09677
   100   -0.06048   -0.06048
   200   -0.02419   -0.02419
   400   -0.00712   -0.00712
MAIN RESULTS
height at x = 0: -0.1210 nm
full width at half height: 200.00 nm
area of the profile: -38.00 nm^2
largest slope: 7.856e-04 at |x| = 57.7 nm
NEGLECTED EFFECTS
silicon constants C11, C12, C44 = 166, 64, 80 GPa
anisotropy: depth 0.1302 nm, change +7.7 %
anisotropy: full width 208.2 nm
film/substrate modulus ratio 0.95: depth change -0.88 %
film/substrate modulus ratio 0.95: width 197.4 nm
surface stress 1 N/m, mu 60 GPa: depth change -0.0125 %
film prestress / mu = -0.0267
film prestress (lumped estimate): depth change +2.1 %
array peak-to-valley height = 0.1134 nm
array peak-to-valley / isolated depth = 0.937
60-degree line, same |b|: in-plane edge part 0.190 nm
60-degree line: Lorentzian part of depth 0.0605 nm
60-degree line: vertical part = surface step 0.269 nm
no test failed
```
